# Why the Hall density of a delta layer can miss electrons: test program

```python
# Result under test: for parallel subbands of one carrier sign, with sheet
# densities n_i, drift mobilities mu_i and unit Hall factors, the low-field
# Hall density is n_H = (sum n_i mu_i)^2 / sum n_i mu_i^2 <= n = sum n_i.
# B: magnetic field along z; sigma, rho: 2D conductivity and resistivity
# tensors; R_H = rho_yx / B. SI units unless a name says otherwise.
# Example: delta layer in tensile-strained Si(001), two circular valleys.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros

e, hbar, kB, m0 = const.e, const.hbar, const.k, const.m_e
rng = np.random.default_rng(3)


def drude_sigma(n, mu, B):
    """Sum of subband tensors from the force balance v = -mu (E + v x B)."""
    total = np.zeros((2, 2))
    for ni, mi in zip(n, mu):
        balance = np.array([[1.0, mi * B], [-mi * B, 1.0]])
        velocity_per_field = np.linalg.solve(balance, -mi * np.eye(2))
        total += -e * ni * velocity_per_field
    return total


def hall_coefficient(sigma, B):
    return np.linalg.inv(sigma)[1, 0] / B


def hall_density(sigma, B):
    return 1 / (e * abs(hall_coefficient(sigma, B)))


def low_field_formula(n, mu, hall_factor=1.0):
    return np.sum(n * mu) ** 2 / np.sum(hall_factor * n * mu**2)


# --- low-field law, inequality and floor on random sets of subbands
for _ in range(200):
    count = rng.integers(2, 6)
    n_r = rng.uniform(0.1, 2.0, count) * 1e17
    mu_r = rng.uniform(0.005, 0.08, count)
    sigma_r = drude_sigma(n_r, mu_r, 0.01)
    measured = hall_density(sigma_r, 0.01)
    assert hall_coefficient(sigma_r, 0.01) < 0
    assert abs(measured / low_field_formula(n_r, mu_r) - 1) < 1e-5
    ratio_r = mu_r.max() / mu_r.min()
    share_r = measured / n_r.sum()
    assert share_r < 1 + 1e-5
    assert share_r > 4 * ratio_r / (1 + ratio_r) ** 2 - 1e-5
equal = drude_sigma(np.array([1e17, 3e16]), np.array([0.02, 0.02]), 0.01)
assert abs(hall_density(equal, 0.01) / 1.3e17 - 1) < 1e-9

# --- two-subband deficit, symbolic
a1, a2, u1, u2 = sp.symbols("a1 a2 u1 u2", positive=True)
deficit = a1 + a2 - (a1 * u1 + a2 * u2) ** 2 / (a1 * u1**2 + a2 * u2**2)
claimed = a1 * a2 * (u1 - u2) ** 2 / (a1 * u1**2 + a2 * u2**2)
assert sp.simplify(deficit - claimed) == 0

# --- example parameters
T = 77.0
n = np.array([1.5e17, 0.5e17])
mu = np.array([0.01, 0.04])
n_tot = n.sum()
m_t, m_l = 0.19, 0.916
dos = 2 * m_t * m0 / (np.pi * hbar**2)      # two valleys, two spins
mean1, mean2, mean3 = [np.sum(n * mu**k) / n_tot for k in (1, 2, 3)]
n_hall = low_field_formula(n, mu)
share = n_hall / n_tot
sheet_sigma = drude_sigma(n, mu, 0.0)[0, 0]
mu_hall = sheet_sigma / (e * n_hall)
assert abs(mu_hall / (mean2 / mean1) - 1) < 1e-12

# --- worst population for the example's mobility ratio, by search
ratio = mu[1] / mu[0]


def share_for_fast_fraction(f):
    pair = n_tot * np.array([1 - f, f])
    return hall_density(drude_sigma(pair, mu, 0.01), 0.01) / n_tot


worst = minimize_scalar(share_for_fast_fraction, bounds=(0.01, 0.99),
                        method="bounded", options={"xatol": 1e-7})
assert abs(worst.fun - 4 * ratio / (1 + ratio) ** 2) < 1e-5
assert abs(worst.x - 1 / (1 + ratio)) < 1e-3

# --- field dependence
B_half = mean1 / (mu[0] * mu[1])
R_low = hall_coefficient(drude_sigma(n, mu, 1e-3), 1e-3)
R_half = hall_coefficient(drude_sigma(n, mu, B_half), B_half)
R_high = hall_coefficient(drude_sigma(n, mu, 1e5), 1e5)
assert abs(1 / (e * abs(R_high)) / n_tot - 1) < 1e-4
assert abs(R_half / (0.5 * (R_low + R_high)) - 1) < 1e-4
for B in (0.5, 8.0, 60.0):
    x = (mu[0] * mu[1] * B) ** 2
    closed = (n_tot * mean2 + x * n_tot) / (
        e * ((n_tot * mean1) ** 2 + x * n_tot**2))
    direct = hall_coefficient(drude_sigma(n, mu, B), B)
    assert abs(closed / abs(direct) - 1) < 1e-9
n_hall_1T = hall_density(drude_sigma(n, mu, 1.0), 1.0)
n_hall_8T = hall_density(drude_sigma(n, mu, 8.0), 8.0)


def magnetoresistance(B):
    return np.linalg.inv(drude_sigma(n, mu, B))[0, 0] * sheet_sigma - 1


mr_coefficient = mean3 / mean1 - (mean2 / mean1) ** 2
assert abs(magnetoresistance(0.5) / (0.25 * mr_coefficient) - 1) < 5e-3

# --- Boltzmann equation on two Fermi circles with intersubband scattering
M = 32
theta = 2 * np.pi * np.arange(M) / M
difference = theta[:, None] - theta[None, :]
index = np.arange(M)
parity = (-1.0) ** (index[:, None] - index[None, :])
rotation = np.zeros((M, M))
off = ~np.eye(M, dtype=bool)
rotation[off] = 0.5 * parity[off] / np.tan(difference[off] / 2)
rates = np.array([[3e14, 2e13], [2e13, 6e13]])
angular = 1 / (1 + 2 * (1 - np.cos(difference))) / M
transfer = np.kron(rates, angular)
collision = np.diag(transfer.sum(axis=1)) - transfer
# uniform mode carries no current; this shift only makes the matrix regular
collision += 1e14 * np.ones((2 * M, 2 * M)) / (2 * M)
speed = np.sqrt(2 * n / (dos * m_t * m0))
v_xy = np.column_stack([np.kron(speed, np.cos(theta)),
                        np.kron(speed, np.sin(theta))])


def boltzmann_sigma(B):
    """Conductivity tensor of each subband from the coupled equation."""
    cyclotron = e * B / (m_t * m0)
    operator = collision + cyclotron * np.kron(np.eye(2), rotation)
    path = np.linalg.solve(operator, v_xy)
    return [e**2 * dos * v_xy[s].T @ path[s] / M
            for s in (slice(0, M), slice(M, 2 * M))]


mu_coupled = np.array([s[0, 0] for s in boltzmann_sigma(0.0)]) / (e * n)
n_hall_boltzmann = hall_density(sum(boltzmann_sigma(0.01)), 0.01)
assert abs(n_hall_boltzmann / low_field_formula(n, mu_coupled) - 1) < 1e-5
assert n_hall_boltzmann < 0.99 * n_tot
assert abs(hall_density(sum(boltzmann_sigma(1e5)), 1e5) / n_tot - 1) < 1e-2

# --- two crossed elliptical valleys: Hall factor below one
tau_test, B_test = 1e-14, 0.1
sigma_cross = np.zeros((2, 2))
for mx, my in ((m_l, m_t), (m_t, m_l)):
    drag = np.diag([mx, my]) * m0 / tau_test
    lorentz = e * B_test * np.array([[0.0, 1.0], [-1.0, 0.0]])
    sigma_cross += e**2 * 0.5 * n_tot * np.linalg.inv(drag + lorentz)
factor_cross = 4 * m_l * m_t / (m_l + m_t) ** 2
share_cross = hall_density(sigma_cross, B_test) / n_tot
assert abs(share_cross * factor_cross - 1) < 1e-4


# --- thermal smearing, scattering time proportional to energy
def thermal_hall_factor(eta):
    def moment(p):
        return quad(lambda x: x**p / (4 * np.cosh((x - eta) / 2) ** 2),
                    0, max(eta, 0) + 40, epsabs=0, limit=200)[0]
    return moment(3) * moment(1) / moment(2) ** 2


assert abs(thermal_hall_factor(-10.0) - 1.5) < 1e-3
eta = np.log(np.expm1(n / (dos * kB * T)))
r_thermal = np.array([thermal_hall_factor(x) for x in eta])
share_thermal = low_field_formula(n, mu, r_thermal) / n_tot

# --- electron-electron correction to the Hall coefficient (size only)
tau_slow = m_t * m0 * mu[0] / e
log_factor = np.log(hbar / (kB * T * tau_slow))
ee_hall = 2 * e**2 / (2 * np.pi**2 * hbar) * log_factor / sheet_sigma
kf_l = hbar * np.pi * n * mu / e            # k_F^2 = pi n for two valleys

# --- Hartree populations for the same total density (nm and eV)
eps_r, half_film, slab = 11.7, 10.0, 2.0
z = np.linspace(-half_film, half_film, 403)[1:-1]
h = z[1] - z[0]
kinetic = hbar**2 / (2 * m0) / e * 1e18
poisson = e / (2 * const.epsilon_0 * eps_r) * 1e9
N_nm, dos_nm, kT = n_tot * 1e-18, dos * e * 1e-18, kB * T / e
donors = np.where(abs(z) <= slab / 2, 1.0, 0.0)
donors *= N_nm / (donors.sum() * h)
distance = abs(z[:, None] - z[None, :])


def levels(potential, mass, count):
    t = kinetic / mass / h**2
    energy, psi = eigh_tridiagonal(2 * t + potential, -t * np.ones(len(z) - 1),
                                   select="i", select_range=(0, count - 1))
    return energy, psi**2 / h


def filling(energy, fermi, density_of_states):
    return density_of_states * kT * np.logaddexp(0, (fermi - energy) / kT)


slope = poisson * N_nm
airy = -np.array([ai_zeros(1)[1][0], ai_zeros(1)[0][0]])
bare = levels(slope * abs(z), m_l, 2)[0]
exact = (kinetic / m_l * slope**2) ** (1 / 3) * airy
assert np.allclose(bare, exact, rtol=5e-3)

V = np.zeros_like(z)
for _ in range(900):
    E, rho = levels(V, m_l, 12)
    fermi = brentq(lambda f: filling(E, f, dos_nm).sum() - N_nm,
                   E[0] - 0.5, E[0] + 1.0)
    occupied = filling(E, fermi, dos_nm)
    V_new = poisson * h * distance @ (donors - rho @ occupied)
    residual = np.max(abs(V_new - V))
    if residual < 1e-7:
        break
    V = V + 0.05 * (V_new - V)
assert residual < 1e-6
assert abs(occupied.sum() / N_nm - 1) < 1e-8
hartree_share = occupied / N_nm
grouped = n_tot * np.array([hartree_share[0], 1 - hartree_share[0]])
share_hartree = low_field_formula(grouped, mu) / n_tot

# strained-up valleys: rough deformation potential, misfit, elastic ratio
xi_u, misfit, ge_content, elastic = 9.0, 0.042, 0.20, 0.77
valley_split = xi_u * misfit * ge_content * (1 + elastic)
E_side = levels(V, m_t, 12)[0] + valley_split
dos_side = 4 * np.sqrt(m_l * m_t) * m0 / (np.pi * hbar**2) * e * 1e-18
side_share = filling(E_side, fermi, dos_side).sum() / N_nm
assert side_share < 0.01


def show(label, value, unit="", fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


U13, UMU = "1e13 cm^-2", "cm^2/Vs"
show("temperature", T, "K", ".0f")
show("lower subband density", n[0] / 1e17, U13)
show("upper subband density", n[1] / 1e17, U13)
show("lower subband mobility", mu[0] * 1e4, UMU, ".0f")
show("upper subband mobility", mu[1] * 1e4, UMU, ".0f")
show("total density", n_tot / 1e17, U13)
show("mean mobility", mean1 * 1e4, UMU, ".1f")
show("mean square mobility", mean2 * 1e8, "(cm^2/Vs)^2", ".0f")
show("sheet conductance", sheet_sigma * 1e3, "mS", ".4f")
show("low-field Hall coefficient", R_low, "m^2/C", ".2f")
show("low-field Hall density", n_hall / 1e17, U13)
show("Hall density / total density", share, "", ".4f")
show("apparent missing density", (n_tot - n_hall) / 1e17, U13)
show("Hall mobility", mu_hall * 1e4, UMU, ".1f")
show("worst Hall share at this mobility ratio", worst.fun, "", ".4f")
show("fast-subband fraction at the worst case", worst.x)
show("largest total density allowed by n_H and ratio",
     n_hall / worst.fun / 1e17, U13)
show("field B* where R_H is halfway", B_half, "T", ".2f")
show("Hall density at 1 T", n_hall_1T / 1e17, U13, ".4f")
show("Hall density at 8 T", n_hall_8T / 1e17, U13, ".4f")
show("classical Hall density at B*", 1 / (e * abs(R_half)) / 1e17, U13)
show("magnetoresistance at 8 T", 100 * magnetoresistance(8.0), "%", ".2f")
show("coupled lower mobility (Boltzmann)", mu_coupled[0] * 1e4, UMU, ".1f")
show("coupled upper mobility (Boltzmann)", mu_coupled[1] * 1e4, UMU, ".1f")
show("Hall share, coupled subbands", n_hall_boltzmann / n_tot, "", ".4f")
show("Hall factor, crossed elliptical valleys", factor_cross)
show("Hall share, crossed elliptical valleys alone", share_cross)
show("thermal energy kT", kT * 1e3, "meV", ".2f")
show("lower subband n/DOS", n[0] / dos / e * 1e3, "meV", ".1f")
show("upper subband n/DOS", n[1] / dos / e * 1e3, "meV", ".1f")
show("thermal Hall factor, lower subband", r_thermal[0])
show("thermal Hall factor, upper subband", r_thermal[1])
show("Hall share with thermal factors", share_thermal)
show("k_F l, lower subband", kf_l[0], "", ".2f")
show("k_F l, upper subband", kf_l[1], "", ".2f")
show("electron-electron change of R_H, size (slow-subband time)", 100 * ee_hall, "%", ".1f")
show("donor slab width in Hartree model", slab, "nm", ".1f")
show("Hartree share, subband 1", hartree_share[0])
show("Hartree share, subband 2", hartree_share[1])
show("Hartree share, subband 3", hartree_share[2])
show("Hartree share, all higher", hartree_share[3:].sum())
show("Hartree spacing of subbands 1 and 2", (E[1] - E[0]) * 1e3, "meV", ".1f")
show("Hall share with Hartree populations", share_hartree)
show("strain splitting of the valleys", valley_split * 1e3, "meV", ".0f")
show("share of electrons in strained-up valleys", side_share, "", ".1e")
print("all good")
```

Output:

```
temperature: 77 K
lower subband density: 1.500 1e13 cm^-2
upper subband density: 0.500 1e13 cm^-2
lower subband mobility: 100 cm^2/Vs
upper subband mobility: 400 cm^2/Vs
total density: 2.000 1e13 cm^-2
mean mobility: 175.0 cm^2/Vs
mean square mobility: 47500 (cm^2/Vs)^2
sheet conductance: 0.5608 mS
low-field Hall coefficient: -48.40 m^2/C
low-field Hall density: 1.289 1e13 cm^-2
Hall density / total density: 0.6447
apparent missing density: 0.711 1e13 cm^-2
Hall mobility: 271.4 cm^2/Vs
worst Hall share at this mobility ratio: 0.6400
fast-subband fraction at the worst case: 0.200
largest total density allowed by n_H and ratio: 2.015 1e13 cm^-2
field B* where R_H is halfway: 43.75 T
Hall density at 1 T: 1.2897 1e13 cm^-2
Hall density at 8 T: 1.3045 1e13 cm^-2
classical Hall density at B*: 1.568 1e13 cm^-2
magnetoresistance at 8 T: 1.36 %
coupled lower mobility (Boltzmann): 109.1 cm^2/Vs
coupled upper mobility (Boltzmann): 387.9 cm^2/Vs
Hall share, coupled subbands: 0.6869
Hall factor, crossed elliptical valleys: 0.569
Hall share, crossed elliptical valleys alone: 1.757
thermal energy kT: 6.64 meV
lower subband n/DOS: 94.5 meV
upper subband n/DOS: 31.5 meV
thermal Hall factor, lower subband: 1.015
thermal Hall factor, upper subband: 1.099
Hall share with thermal factors: 0.594
k_F l, lower subband: 3.10
k_F l, upper subband: 4.14
electron-electron change of R_H, size (slow-subband time): 9.8 %
donor slab width in Hartree model: 2.0 nm
Hartree share, subband 1: 0.659
Hartree share, subband 2: 0.241
Hartree share, subband 3: 0.066
Hartree share, all higher: 0.034
Hartree spacing of subbands 1 and 2: 52.7 meV
Hall share with Hartree populations: 0.669
strain splitting of the valleys: 134 meV
share of electrons in strained-up valleys: 2.1e-06
all good
```
